**Round-trip sampling depth in ultraviolet Raman scattering**

The program tests the depth law w(z) ∝ exp[−(α_i + α_s)z], where z is depth and α_i and α_s are the absorption coefficients for laser and Stokes light. For equal coefficients α = 10⁶ per cm, the mean sampling depth is δ = 1/(2α) = 5 nm. Finite-difference wave calculations assert the round-trip decay rate, including unequal absorption, as well as the mean depth, the 90% depth and the layer shares. Diagonalized phonon chains, separate for layer and substrate and with fixed ends, assert that contributions from different depths within each chain add as intensities to within 1%; the printed difference is 0.45%. For a 10 nm layer on a matched substrate, the output gives a layer share of 0.865 in the ultraviolet and 0.020 in the visible. Further cases size the effects of a different substrate, a buried oxide, oblique rays, the Stokes shift and laser heating. The material parameters are rough, round values.

## Numerical check

```python
# Result under test: Raman light from depth z in an absorbing solid is weighted
# by exp(-(a_in + a_out) z), so the mean sampling depth is 1/(a_in + a_out),
# or 1/(2a) for equal absorption: 5 nm when a = 1e6 per cm = 0.1 per nm.
# a: intensity absorption coefficient; n + i kappa: refractive index;
# k0: vacuum wave number; t: top-layer thickness; F: layer share of the signal.
# Lengths are in nm and photon energies in eV unless a name says otherwise.
# Material parameters are rough, round values for silicon-like layers.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh

HBAR_C = const.hbar * const.c / const.e * 1e9      # eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9


def permittivity(index, absorption, photon):
    kappa = absorption * HBAR_C / (2 * photon)
    return (index + 1j * kappa) ** 2


def make_grid(layers, step):
    """Vacuum followed by layers (thickness, permittivity)."""
    cells = [np.ones(10, complex)]
    bounds = [10]
    for thickness, eps in layers:
        count = int(round(thickness / step))
        cells.append(np.full(count, eps, complex))
        bounds.append(bounds[-1] + count)
    cells = np.concatenate(cells)
    nodes = np.empty(len(cells) + 1, complex)
    nodes[0], nodes[-1] = cells[0], cells[-1]
    nodes[1:-1] = (cells[1:] + cells[:-1]) / 2
    return nodes, bounds


def radiated_field(eps, photon, step, source):
    """Finite-difference wave equation, point source, outgoing ends."""
    phase2 = (photon / HBAR_C * step) ** 2 * eps
    bands = np.ones((3, len(eps)), complex)
    bands[1] = phase2 - 2
    for end in (0, -1):
        bands[1, end] += np.exp(1j * np.arccos(1 - phase2[end] / 2))
    rhs = np.zeros(len(eps), complex)
    rhs[source] = 1
    return solve_banded((1, 1), bands, rhs)


def raman_profile(layers, photon, step, sin2=0.0):
    """Depth weights with equal laser and Stokes energies."""
    eps, bounds = make_grid(layers, step)
    field = radiated_field(eps - sin2, photon, step, 0)
    depth = (np.arange(len(eps)) - bounds[0]) * step
    return depth, abs(field) ** 4, bounds


def layer_signals(layers, photon, step):
    depth, weight, bounds = raman_profile(layers, photon, step)
    return [trapezoid(weight[i:j + 1], depth[i:j + 1])
            for i, j in zip(bounds[:-1], bounds[1:])]


def layer_share(thickness, absorption):
    return 1 - np.exp(-2 * absorption * thickness)


def unequal_share(thickness, a_layer, a_base, strength):
    layer = (1 - np.exp(-2 * a_layer * thickness)) / (2 * a_layer)
    base = strength * np.exp(-2 * a_layer * thickness) / (2 * a_base)
    return layer / (layer + base)


# Inputs
uv_photon, uv_index, uv_abs = 3.8, 5.0, 0.1
vis_photon, vis_index, vis_abs = 2.33, 4.15, 0.001
film = 10.0
uv_eps = permittivity(uv_index, uv_abs, uv_photon)
vis_eps = permittivity(vis_index, vis_abs, vis_photon)
uv_kappa, vis_kappa = np.sqrt(uv_eps).imag, np.sqrt(vis_eps).imag
uv_depth, vis_depth = 1 / (2 * uv_abs), 1 / (2 * vis_abs)

# Direct scattering calculation with unequal absorption on the two trips
phonon = 0.0645
stokes_photon = uv_photon - phonon
edge_abs = 0.06
step = 0.1
eps_in, bounds = make_grid([(100.0, uv_eps)], step)
eps_out, _ = make_grid(
    [(100.0, permittivity(uv_index, edge_abs, stokes_photon))], step)
laser_field = radiated_field(eps_in, uv_photon, step, 0)
test_depths = np.array([2.0, 5.0, 10.0, 20.0])
received = []
for z in test_depths:
    node = bounds[0] + int(round(z / step))
    escaped = radiated_field(eps_out, stokes_photon, step, node)[0]
    received.append(abs(laser_field[node] * escaped) ** 2)
decay_rates = -np.diff(np.log(received)) / np.diff(test_depths)
assert np.allclose(decay_rates, uv_abs + edge_abs, rtol=1e-3)

# Surface reflectance from the same wave equation
phase = np.exp(1j * np.arccos(1 - (uv_photon / HBAR_C * step) ** 2 / 2))
surface_total = (phase - 1 / phase) * laser_field[0]
reflectance_wave = abs(surface_total - 1) ** 2
reflectance = abs((1 - np.sqrt(uv_eps)) / (1 + np.sqrt(uv_eps))) ** 2
assert abs(reflectance_wave - reflectance) < 1e-3

# Mean depth, 90 percent depth and layer shares from computed wave fields
depth, weight, bounds = raman_profile([(150.0, uv_eps)], uv_photon, step)
z, w = depth[bounds[0]:], weight[bounds[0]:]
mean_depth = trapezoid(z * w, z) / trapezoid(w, z)
cumulative = cumulative_trapezoid(w, z, initial=0)
depth90_wave = np.interp(0.9, cumulative / cumulative[-1], z)
depth90 = -uv_depth * np.log(0.1)
assert abs(mean_depth / uv_depth - 1) < 2e-3
assert abs(depth90_wave / depth90 - 1) < 2e-3
wave_shares = []
for eps, photon, absorption, extent, h in (
        (uv_eps, uv_photon, uv_abs, 140.0, 0.1),
        (vis_eps, vis_photon, vis_abs, 8000.0, 0.5)):
    top, base = layer_signals([(film, eps), (extent, eps)], photon, h)
    wave_shares.append(top / (top + base))
    assert abs(wave_shares[-1] / layer_share(film, absorption) - 1) < 3e-3

# Phonon modes of separate layer and substrate chains, with dispersion
plane_gap = 0.2715
plane_count, film_planes = 400, 37
zone_edge_phonon = 0.051
room_kt = const.k * 300 / const.e
positions = np.arange(plane_count) * plane_gap
amplitude = np.exp(2j * np.sqrt(uv_eps) * uv_photon / HBAR_C * positions)


def phonon_weight(energy):
    return (1 + 1 / np.expm1(energy / room_kt)) / energy


def mode_signal(local_amplitude):
    count = len(local_amplitude)
    width = phonon ** 2 - zone_edge_phonon ** 2
    matrix = np.diag(np.full(count, phonon ** 2 - width / 2))
    matrix += np.diag(np.full(count - 1, width / 4), 1)
    matrix += np.diag(np.full(count - 1, width / 4), -1)
    squares, modes = eigh(matrix)
    overlap = abs(modes.T @ local_amplitude) ** 2
    return np.sum(phonon_weight(np.sqrt(squares)) * overlap)


film_modes = mode_signal(amplitude[:film_planes])
base_modes = mode_signal(amplitude[film_planes:])
incoherent = phonon_weight(phonon) * np.sum(abs(amplitude) ** 2)
mode_error = (film_modes + base_modes) / incoherent - 1
mode_share = film_modes / (film_modes + base_modes)
chain_share = layer_share(film_planes * plane_gap, uv_abs)
assert abs(mode_error) < 0.01
assert abs(mode_share - chain_share) < 0.005

# Different absorption and Si-Si bond density in the substrate
germanium = 0.2
bond_fraction = (1 - germanium) ** 2
vis_base_abs = 0.002
top = quad(lambda x: np.exp(-2 * vis_abs * x), 0, film)[0]
base = quad(lambda x: bond_fraction * np.exp(
    -2 * vis_abs * film - 2 * vis_base_abs * x), 0, np.inf)[0]
vis_unequal = unequal_share(film, vis_abs, vis_base_abs, bond_fraction)
assert abs(top / (top + base) - vis_unequal) < 1e-8
uv_unequal = unequal_share(film, uv_abs, uv_abs, bond_fraction)

# Index mismatch, and interference in a silicon film on oxide
mismatch_eps = permittivity(0.95 * uv_index, uv_abs, uv_photon)
top, base = layer_signals(
    [(film, uv_eps), (140.0, mismatch_eps)], uv_photon, 0.1)
mismatch_share = top / (top + base)
oxide, oxide_index = 20.0, 1.48
oxide_shares = []
for eps, photon, extent, h in (
        (uv_eps, uv_photon, 140.0, 0.1),
        (vis_eps, vis_photon, 8000.0, 0.5)):
    results = []
    for fine_step in (h, h / 2):
        parts = layer_signals([(film, eps), (oxide, oxide_index ** 2),
                               (extent, eps)], photon, fine_step)
        results.append(parts[0] / (parts[0] + parts[2]))
    assert abs(results[0] / results[1] - 1) < 5e-3
    oxide_shares.append(results[1])

# Rays at the rim of the lens, electric field parallel to the surface
aperture = 0.5
normal_wave = uv_photon / HBAR_C * np.sqrt(uv_eps - aperture ** 2)
rim_depth = 1 / (4 * normal_wave.imag)
depth, weight, bounds = raman_profile(
    [(150.0, uv_eps)], uv_photon, step, aperture ** 2)
z, w = depth[bounds[0]:], weight[bounds[0]:]
assert abs(trapezoid(z * w, z) / trapezoid(w, z) / rim_depth - 1) < 2e-3

# Stokes shift at fixed kappa, steep absorption edge, larger absorption
stokes_depth = 1 / (uv_abs * (1 + stokes_photon / uv_photon))
edge_depth = 1 / (uv_abs + edge_abs)
high_abs = 0.12
high_depth = 1 / (2 * high_abs)

# Steady heating at the centre of a Gaussian spot on a half-space (SI units)
laser_power, spot_radius = 1e-3, 0.5e-6
absorbed = laser_power * (1 - reflectance)
heating = {}
for name, conductivity in (("silicon", 150.0), ("SiGe", 8.0)):
    scaled = quad(lambda r: np.exp(-r ** 2), 0, np.inf)[0]
    direct = absorbed * scaled / (np.pi * spot_radius * conductivity)
    formula = absorbed / (2 * np.sqrt(np.pi) * conductivity * spot_radius)
    assert abs(direct / formula - 1) < 1e-8
    heating[name] = formula
thermal_slope = 0.003          # meV per K, rough magnitude of softening
strain_slope = 90.0            # meV per unit biaxial strain, rough magnitude
strain = 0.042 * germanium     # rough Si-Ge lattice mismatch times content
thermal_shift = thermal_slope * heating["SiGe"]
strain_shift = strain_slope * strain

uv_share, vis_share = layer_share(film, uv_abs), layer_share(film, vis_abs)
uv_ratio, vis_ratio = uv_share / (1 - uv_share), vis_share / (1 - vis_share)

print(f"UV photon {uv_photon:.2f} eV; index {uv_index:.2f}")
print(f"UV absorption {uv_abs:.3f} per nm = {uv_abs * 1e7:.1e} per cm")
print(f"UV kappa {uv_kappa:.3f}; reflectance {reflectance:.3f}")
print(f"visible photon {vis_photon:.2f} eV; index {vis_index:.2f}")
print(f"visible absorption {vis_abs:.4f} per nm; kappa {vis_kappa:.4f}")
print(f"UV one-way depth {1 / uv_abs:.2f} nm")
print(f"UV round-trip depth {uv_depth:.2f} nm = {uv_depth * 10:.1f} angstrom")
print(f"UV round-trip depth {uv_depth / BOHR:.1f} bohr")
print(f"UV mean depth from wave equation {mean_depth:.3f} nm")
print(f"signal share above round-trip depth {1 - np.exp(-1):.3f}")
print(f"UV 90 percent depth {depth90:.2f} nm; wave {depth90_wave:.2f} nm")
print(f"visible round-trip depth {vis_depth:.1f} nm")
print(f"layer thickness {film:.1f} nm")
print(f"layer share: UV {uv_share:.4f}; visible {vis_share:.4f}")
print(f"wave shares: UV {wave_shares[0]:.4f}; visible {wave_shares[1]:.4f}")
print(f"layer/substrate: UV {uv_ratio:.3f}; visible {vis_ratio:.4f}")
print(f"selectivity gain UV/visible {uv_ratio / vis_ratio:.0f}")
for label, d, share in (("UV", uv_depth, uv_share),
                        ("visible", vis_depth, vis_share)):
    print(f"{label} effective lengths: layer {d * share:.2f} nm; "
          f"substrate {d * (1 - share):.2f} nm")
for thickness in (2.0, 5.0, 20.0):
    print(f"thickness {thickness:.0f} nm: UV share "
          f"{layer_share(thickness, uv_abs):.3f}; visible "
          f"{layer_share(thickness, vis_abs):.4f}")
print("unequal-absorption test: decay rate "
      f"{decay_rates.mean():.4f} per nm; sum {uv_abs + edge_abs:.4f} per nm")
print(f"phonon-mode sum minus incoherent sum {100 * mode_error:.2f} percent")
print(f"phonon-chain layer {film_planes * plane_gap:.2f} nm")
print(f"phonon-chain share {mode_share:.4f}; formula {chain_share:.4f}")
print(f"phonon energy {phonon:.4f} eV")
print(f"depth with Stokes shift, fixed kappa {stokes_depth:.3f} nm")
print(f"edge case: outgoing absorption {edge_abs:.3f} per nm, "
      f"depth {edge_depth:.2f} nm")
print(f"absorption {high_abs:.3f} per nm gives depth {high_depth:.2f} nm")
print(f"lens aperture {aperture:.2f}: rim-ray depth {rim_depth:.3f} nm")
print(f"UV share, substrate index 5 percent lower {mismatch_share:.4f}")
print(f"Ge fraction {germanium:.2f}; Si-Si bond fraction {bond_fraction:.2f}")
print(f"visible substrate absorption {vis_base_abs:.4f} per nm")
print(f"unequal substrate: UV share {uv_unequal:.4f}; "
      f"visible {vis_unequal:.4f}")
print(f"oxide thickness {oxide:.1f} nm; oxide index {oxide_index:.2f}")
print(f"film on oxide: UV share {oxide_shares[0]:.4f}; "
      f"visible {oxide_shares[1]:.4f}")
print(f"laser power {laser_power * 1e3:.1f} mW; "
      f"spot 1/e radius {spot_radius * 1e9:.0f} nm")
print("heating with conductivity 150 W/(m K) "
      f"{heating['silicon']:.2f} K")
print(f"heating with conductivity 8 W/(m K) {heating['SiGe']:.1f} K")
print(f"line softening: heating at spot centre {thermal_shift:.3f} meV; "
      f"strain {strain_shift:.3f} meV")
print("all tests passed")
```

It prints:

```
UV photon 3.80 eV; index 5.00
UV absorption 0.100 per nm = 1.0e+06 per cm
UV kappa 2.596; reflectance 0.532
visible photon 2.33 eV; index 4.15
visible absorption 0.0010 per nm; kappa 0.0423
UV one-way depth 10.00 nm
UV round-trip depth 5.00 nm = 50.0 angstrom
UV round-trip depth 94.5 bohr
UV mean depth from wave equation 5.000 nm
signal share above round-trip depth 0.632
UV 90 percent depth 11.51 nm; wave 11.51 nm
visible round-trip depth 500.0 nm
layer thickness 10.0 nm
layer share: UV 0.8647; visible 0.0198
wave shares: UV 0.8647; visible 0.0198
layer/substrate: UV 6.389; visible 0.0202
selectivity gain UV/visible 316
UV effective lengths: layer 4.32 nm; substrate 0.68 nm
visible effective lengths: layer 9.90 nm; substrate 490.10 nm
thickness 2 nm: UV share 0.330; visible 0.0040
thickness 5 nm: UV share 0.632; visible 0.0100
thickness 20 nm: UV share 0.982; visible 0.0392
unequal-absorption test: decay rate 0.1600 per nm; sum 0.1600 per nm
phonon-mode sum minus incoherent sum 0.45 percent
phonon-chain layer 10.05 nm
phonon-chain share 0.8660; formula 0.8659
phonon energy 0.0645 eV
depth with Stokes shift, fixed kappa 5.043 nm
edge case: outgoing absorption 0.060 per nm, depth 6.25 nm
absorption 0.120 per nm gives depth 4.17 nm
lens aperture 0.50: rim-ray depth 4.980 nm
UV share, substrate index 5 percent lower 0.8592
Ge fraction 0.20; Si-Si bond fraction 0.64
visible substrate absorption 0.0020 per nm
unequal substrate: UV share 0.9089; visible 0.0594
oxide thickness 20.0 nm; oxide index 1.48
film on oxide: UV share 0.9908; visible 0.0822
laser power 1.0 mW; spot 1/e radius 500 nm
heating with conductivity 150 W/(m K) 1.76 K
heating with conductivity 8 W/(m K) 33.0 K
line softening: heating at spot centre 0.099 meV; strain 0.756 meV
all tests passed
```
